Shift and width of the zone-centre phonon in doped graphene

THE MODEL AND THE RESULT

On the coordinate. The two atoms of a cell of area A, each of mass M, move by +Q/√2 and −Q/√2 along one direction in the plane, in phase in all cells. The kinetic energy per cell is MQ̇²/2. The lattice constant is held fixed.

On the electrons. They are independent and occupy four ideal cones (two spins, two valleys). With basis and axes suitably chosen in each valley,

H = ħv(k_x σ_x + k_y σ_y) + DQσ_x.  (1)

The Pauli matrices σ act on the sublattice index, v is the band velocity, and D is the coupling, whose sign drops out. At Q = 0 the bands are ±ε, with ε = ħv|k|. The sum per cell over all four cones, Σₖ = (A/π²)∫d²k, becomes

D² Σₖ (…) = 2C ∫₀^∞ ε dε ⟨…⟩,  C = AD²/[π(ħv)²],  (2)

where ⟨…⟩ averages over the polar angle θ of k.

On the occupations. Let f be the Fermi function, with chemical potential μ measured from the apex. The two bands differ in occupation by

F(ε) = f(−ε) − f(ε) = ½ tanh[(ε − μ)/(2k_BT)] + ½ tanh[(ε + μ)/(2k_BT)].  (3)

F is even in μ. At T = 0, where μ = E_F, it is a unit step at ε = |E_F|.

On the reference frequency. "Adiabatic" means that the electrons are in equilibrium at each Q. Let E₀ = ħω₀ be the adiabatic phonon energy of the undoped sheet at T = 0. For Q ∝ exp(−izt/ħ) with Im z > 0, write −Π(z)Q for the electronic force not yet contained in ω₀. The mode obeys Mz²/ħ² = Mω₀² + Π(z), with Π analytically continued. Putting z = E₀ + Δ − iΓ/2 gives, to first order in C,

Δ − iΓ/2 = aΠ(E₀ + i0)/C,  a = ħ²C/(2ME₀).  (4)

Here Δ = ħδω is the shift. Since |Q|² decays as exp(−Γt/ħ), Γ is the full width at half maximum.

On what is to be shown. The adiabatic shift is zero, while at T = 0

Δ = a|E_F| + (aE₀/4) ln|(|E_F| − E₀/2)/(|E_F| + E₀/2)|,  (5)

Γ = πaE₀/2 for |E_F| < E₀/2,  Γ = 0 for |E_F| > E₀/2.  (6)

ROUTE 1: A SUM OVER TRANSITIONS AT FIXED k

On the response formula. To first order in Q, the equation iħ ∂ρ/∂t = [H, ρ] gives the density matrix between bands n and m at the same k:

δρ_nm = DQ (σ_x)_nm (f_m − f_n)/(z + ε_m − ε_n).

The force is −D Σₖ tr(σ_x δρ) = −χQ, so

χ(z) = D² Σₖ Σ_nm |(σ_x)_nm|² (f_m − f_n)/(z + ε_m − ε_n).  (7)

The eigenvectors (1, ±exp(iθ))/√2 give squared matrix elements sin²θ between the bands and cos²θ within a band. Both average to ½.

On the terms that survive. For z ≠ 0 the terms n = m vanish with their numerators. The two interband terms combine as F[1/(z − 2ε) − 1/(z + 2ε)]. Cutting the sum off on a fixed circle ε = W and using (2),

χ(z) = C ∫₀^W F(ε) 4ε²/(z² − 4ε²) dε.  (8)

On the adiabatic limit. Setting z = 0 in (8) gives −C∫F dε. Equilibrium adds a second term, because the levels move by ±DQ cos θ and are repopulated: for n = m the quotient in (7) is replaced by the slope f′ at that level. The chemical potential has no first-order change at fixed electron number, since ⟨cos θ⟩ = 0. With f′(ε) + f′(−ε) = −F′(ε),

χ_ad = −C ∫₀^W (F + εF′) dε = −CW F(W).  (9)

For W far above |μ| and k_BT, F(W) tends to 1 exponentially and χ_ad = −CW. This depends on neither doping nor temperature, so the adiabatic shift is zero.

On the subtraction. The constant −CW is already part of Mω₀², hence Π = χ + CW. Use 4ε²/(z² − 4ε²) = z²/(z² − 4ε²) − 1 and let W → ∞:

Π(z)/C = L + ∫₀^∞ F(ε) z²/(z² − 4ε²) dε,  (10)

L = ∫₀^∞ (1 − F) dε = ∫₀^∞ εF′ dε = 2k_BT ln[2 cosh(μ/(2k_BT))].

As z → 0 along the imaginary axis, Π tends to CL. The slow limit of the dynamical response thus differs from the adiabatic response by the missing repopulation term.

On the branch of the logarithm. At T = 0, L = |E_F| and the integral in (10) starts at |E_F|. Its integrand has the antiderivative (z/4) ln[(2ε + z)/(2ε − z)], which vanishes at infinity. Therefore

Π(z)/C = |E_F| + (z/4) ln[(2|E_F| − z)/(2|E_F| + z)].  (11)

For Im z > 0 and E_F ≠ 0 the argument lies in the lower half-plane. At z = E₀ + i0 the logarithm accordingly has imaginary part −π if 2|E_F| < E₀, and zero if 2|E_F| > E₀. Inserting (11) in (4) gives (5) and (6). The width ends where the two states at ±E₀/2 become both full or both empty.

ROUTE 2: PSEUDOSPIN MOTION IN THE FRAME OF THE MOVING CONE

On the change of frame. Equation (1) reads H = p·σ, with p = (ħvk_x + DQ, ħvk_y, 0). The phonon translates the cone without deforming it. From here on ε and θ are the polar coordinates of p, and (2) still holds because a translation preserves the measure. Sums are made convergent by a weight exp(−ε/W) that moves with the cone, with W → ∞ at the end.

On the adiabatic force. The pseudospin s = tr(ρσ) determines the force per cell, G = −D Σₖ s_x. In equilibrium s = −F(ε)e_r, where e_r is the radial unit vector. Its angular average vanishes wherever the cone sits, and the electron number at given μ is independent of Q. The adiabatic force is therefore zero at any μ and T. No subtraction is needed, and G = −ΠQ.

On the equation of motion. At fixed k the pseudospin precesses as ds/dt = (2/ħ) p × s. Regarded as a function of p and t, it obeys

∂s/∂t + DQ̇ ∂s/∂p_x = (2/ħ) p × s.

The equilibrium pseudospin has ∂s/∂p_x = −F′ cos θ e_r + (F/ε) sin θ e_θ. Resolve the deviation from equilibrium into s_r, s_θ and s_z along e_r, e_θ and the normal. To first order in Q, with Ω = 2ε/ħ,

∂s_r/∂t = DQ̇ F′ cos θ,
∂s_θ/∂t = −Ωs_z − DQ̇ (F/ε) sin θ,
∂s_z/∂t = Ωs_θ.

Starting from equilibrium at Q = 0 in the remote past,

s_r = DQ F′ cos θ,
s_θ = −D(F/ε) sin θ ∫₀^∞ cos(Ωτ) Q̇(t − τ) dτ.

The first describes occupations left behind by the moving cone. The second describes precession about a field whose direction has turned.

On the force. The deviation of s_x is s_r cos θ − s_θ sin θ. Averaging over θ with (2) gives

G(t) = −CQ(t) ∫₀^∞ εF′ dε − C ∫₀^∞ K(τ) Q̇(t − τ) dτ,  (12)

K(τ) = ∫₀^∞ F(ε) exp(−ε/W) cos(2ετ/ħ) dε.

On the memory kernel. At T = 0 the first integral in (12) is |E_F|. For the undoped sheet K = W/[1 + (2Wτ/ħ)²], a spike at τ = 0 whose area on τ > 0 is πħ/4. Doping removes the range ε < |E_F| and so subtracts ħ sin(2|E_F|τ/ħ)/(2τ) as W → ∞. Hence

−G/C = |E_F|Q + (πħ/4)Q̇ − (ħ/2) ∫₀^∞ [sin(2|E_F|τ/ħ)/τ] Q̇(t − τ) dτ.  (13)

The three terms are a spring, a friction and a delayed force. At E_F = 0 the friction acts alone and damps the energy at the rate (π/4)ħC/M, which is Γ/ħ with Γ = πaE₀/2.

On passing to a frequency. Take Q ∝ exp(λt/ħ) with λ > 0. For b, c > 0 the integral ∫₀^∞ exp(−cτ) sin(bτ) dτ/τ equals arctan(b/c), since both vanish at b = 0 and have the b-derivative c/(b² + c²). Then (13) gives

Π/C = |E_F| + πλ/4 − (λ/2) arctan(2|E_F|/λ) = |E_F| + (λ/2) arctan[λ/(2|E_F|)].

This is analytic for Re λ > 0, so we may put λ = −iz. The identity arctan u = (1/(2i)) ln[(1 + iu)/(1 − iu)] turns it into (11), and (4) again yields (5) and (6). For |E_F| > E₀/2 the dissipative part of the delayed force cancels the friction.

THE RESULT AT 300 K

On rounding the logarithm. Both (10) and (12) depend on the occupations through F, and F is an average of unit steps placed at x ≥ 0 with the normalised weight

w(x) = F′(x) = [sech²((x − μ)/(2k_BT)) + sech²((x + μ)/(2k_BT))]/(4k_BT).

Both expressions are linear in w, so the thermal result is the average of (5) and (6) over |E_F| = x:

Δ = aL + (aE₀/4) ∫₀^∞ w(x) ln|(x − E₀/2)/(x + E₀/2)| dx,  (14)

Γ = (πaE₀/2) F(E₀/2).  (15)

For T > 0, w is bounded and the logarithm is integrable, so Δ is finite. Also F(E₀/2) > 0, so a width remains beyond the threshold.

On the depth at threshold. Put |μ| = E₀/2 and x = E₀/2 + k_BT y. Over the real line, ∫ ¼ sech²(y/2) ln|y| dy = ln(π/2) − γ, with γ Euler's constant. As k_BT/E₀ → 0, therefore, Δ approaches aE₀/2 + (aE₀/4)[ln(πk_BT/(2E₀)) − γ]: the thermal energy cuts off the divergence.

On the numbers. Take M = 12 amu and the assumed model parameters A = 5.2 Å², ħv = 5.7 eV Å, D = 10 eV/Å and E₀ = 200 meV. The model then has a = 0.0044, and its width below threshold at T = 0 is 1.39 meV. At 300 K, k_BT = 25.9 meV. Equations (5), (14) and (15) give the following model values, compared at equal chemical potential, all in meV.

|μ|;  Δ at T = 0;  Δ at 300 K;  Γ at 300 K
0;  0;  −0.0269;  1.34
50;  −0.0219;  −0.0564;  1.21
100;  −∞;  −0.0316;  0.696
150;  0.308;  0.269;  0.176
300;  1.18;  1.17;  6.08 × 10⁻⁴

WHAT EACH ROUTE ASSUMES

On the shared premises. Both routes use the ideal cones and k-independent coupling of (1), a fixed lattice, zero phonon wave vector and linear response in Q. The electrons neither interact nor collide, and they start in thermal equilibrium. Equation (4) requires |Δ − iΓ/2| ≪ E₀ and a Π that changes little between E₀ and the shifted root. At T = 0 this excludes the immediate neighbourhood of |E_F| = E₀/2, where (5) diverges.

On route 1. It uses the unperturbed eigenstates and a cutoff fixed in k, far above |μ|, k_BT and E₀. The ions and the states beyond the cutoff are taken to supply a force constant independent of doping, temperature and frequency. The zero adiabatic shift follows from the cancellation in (9) between interband and repopulation terms.

On route 2. It uses the fact that the phonon translates the cone rigidly, a cutoff that follows the cone, and a smooth Q(t) that vanishes in the remote past. Everything outside the moving cone is taken to supply the instantaneous force −Mω₀²Q. The zero adiabatic shift follows from translation invariance in p. The two cutoffs give force constants that differ by CW, and defining ω₀ as the undoped adiabatic frequency removes that difference.